\section*{Diffusivity from Tetrahedral-Site Jumps in a Body-Centred Cubic Metal}

\section*{The question}

A dilute interstitial atom moves through a body-centred cubic (bcc) metal with cubic edge $a$. It rests on tetrahedral sites, one of which lies at $(\tfrac12,\tfrac14,0)a$ when metal atoms sit at the cube corners and centres. It jumps at rate $\Gamma$ to \emph{each} of its nearest tetrahedral sites. There is no field or strain, and the atom has lost all memory of its arrival before it leaves. The diffusivity $D$ is defined by $\langle r^2\rangle=6Dt$ at long times, where $\mathbf r$ is the displacement from the starting site.

\section*{Part (a): the network of sites}

\textbf{Question.} Find the jump vectors from $(\tfrac12,\tfrac14,0)a$ and their length. Show that they sum to zero.

\textbf{Answer.} The site is equidistant from the metal atoms at $(0,0,0)$, $(1,0,0)$ and $(\tfrac12,\tfrac12,\pm\tfrac12)$, in units of $a$; each squared distance is $\tfrac5{16}a^2$. These four atoms form the tetrahedron.

Now measure coordinates in units of $a/4$, so that the site is $(2,1,0)$. The symmetry operations of the crystal permute the axes, reverse them and add lattice vectors. They show that every tetrahedral site has one odd coordinate, one equal to 2 modulo 4, and one equal to 0 modulo 4. There are six orderings and two odd values, 1 and 3, hence 12 sites per cubic cell. Call a site $x$-, $y$- or $z$-type after its odd coordinate; ours is $y$-type.

A step to an $x$-type site changes $x$ and $y$ by odd amounts and $z$ by an even amount. The shortest choice has changes $\pm1$, $\pm1$ and $0$. Since $z$ stays at 0, the new $y$ must equal 2 modulo 4, so $y$ can only rise from 1 to 2. A step to a $z$-type site likewise keeps $x=2$, so the new $y$ must be 0. A step to another $y$-type site has length at least 2 units, which is longer. The nearest neighbours are therefore reached by
\begin{equation}
\mathbf d=\left(\pm\tfrac14,\tfrac14,0\right)a,\qquad
\mathbf d=\left(0,-\tfrac14,\pm\tfrac14\right)a,\qquad
|\mathbf d|^2=\tfrac{2}{16}a^2=\tfrac18a^2 .
\label{jumps}
\end{equation}
The $x$ and $z$ components cancel in pairs, and the $y$ components give $2(\tfrac14)-2(\tfrac14)=0$. Thus $\sum\mathbf d=0$. All sites are equivalent by symmetry, so this holds at each of them, although the reverse of a jump vector is not itself a jump vector from the same site.

\section*{Part (b): the diffusivity}

\textbf{Question.} Find $D$ in terms of $a$ and $\Gamma$. What does the result become if the rate is quoted as the total escape rate?

\textbf{Answer.} After $N$ jumps $\mathbf d_1,\dots,\mathbf d_N$,
\begin{equation}
r^2=\sum_{i=1}^{N}|\mathbf d_i|^2+2\sum_{i<j}\mathbf d_i\cdot\mathbf d_j .
\end{equation}
Take $i<j$ and fix the history up to the moment before jump $j$. This fixes $\mathbf d_i$ and the site from which jump $j$ starts. The four choices for $\mathbf d_j$ are equally likely and sum to zero, so the mean of $\mathbf d_j$ is zero. Averaging over histories then gives $\langle\mathbf d_i\cdot\mathbf d_j\rangle=0$, and $\langle r^2\rangle=Na^2/8$.

The escape rate is $4\Gamma$ at every site, whatever the path. The number of jumps is therefore independent of their directions, and its mean is $4\Gamma t$:
\begin{equation}
\langle r^2\rangle=4\Gamma t\,\frac{a^2}{8}=\frac{a^2\Gamma t}{2}.
\end{equation}
Equating this to $6Dt$ gives
\begin{equation}
\boxed{D=\frac{a^2\Gamma}{12}}
\label{D}
\end{equation}
With $\Gamma_{\rm tot}=4\Gamma$ the same diffusivity reads $D=a^2\Gamma_{\rm tot}/48$. A quoted rate must therefore say which of the two it is.

\section*{Part (c): is the motion isotropic?}

\textbf{Question.} The four jumps in (\ref{jumps}) favour the $y$ direction. Find the mean-square displacement along each axis for an atom that starts on a $y$-type site.

\textbf{Answer.} Summed over the four jumps, the squared component along the site's own axis is $4a^2/16=a^2/4$. Along each transverse axis it is $2a^2/16=a^2/8$. Each jump changes the type, with total rate $2\Gamma$ to each of the other two types. The probability $p$ of being on a $y$-type site obeys
\begin{equation}
\frac{dp}{dt}=-4\Gamma p+2\Gamma(1-p)=2\Gamma-6\Gamma p,
\qquad p(0)=1,
\end{equation}
so $p=\tfrac13+\tfrac23e^{-6\Gamma t}$. By symmetry the other types each have probability $(1-p)/2=\tfrac13-\tfrac13e^{-6\Gamma t}$.

A jump changes $y^2$ by $2yd_y+d_y^2$. The first term averages to zero because $\sum\mathbf d=0$ at each site. Hence
\begin{align}
\frac{d\langle y^2\rangle}{dt}
&=\Gamma a^2\left[\frac p4+\frac{1-p}{8}\right]
=\frac{\Gamma a^2}{8}(1+p)
=\frac{\Gamma a^2}{6}+\frac{\Gamma a^2}{12}e^{-6\Gamma t},\\
\langle y^2\rangle&=\frac{a^2\Gamma t}{6}+\frac{a^2}{72}\left(1-e^{-6\Gamma t}\right).
\end{align}
For $x$, replace $p$ by the probability of an $x$-type site:
\begin{align}
\frac{d\langle x^2\rangle}{dt}
&=\frac{\Gamma a^2}{8}\left(\frac43-\frac13e^{-6\Gamma t}\right),\\
\langle x^2\rangle=\langle z^2\rangle
&=\frac{a^2\Gamma t}{6}-\frac{a^2}{144}\left(1-e^{-6\Gamma t}\right).
\end{align}
The offsets cancel in the sum, which is $a^2\Gamma t/2$ at all times. They also stay bounded, so at long times each axis has $\langle x^2\rangle\simeq2Dt$ with the same $D$. The products $d_xd_y$, $d_yd_z$ and $d_zd_x$ each sum to zero at a site, so no off-diagonal term arises. The growth rates along the three axes become equal after a time of order $1/(6\Gamma)$. The difference $\langle y^2\rangle-\langle x^2\rangle$ then stays at $a^2/48$, which matters less and less beside the growing linear term.

\section*{Part (d): longer jumps and unequal rates}

\textbf{Question.} (i) Add jumps to the second-neighbour sites at rate $\Gamma_2$ each. (ii) Return to nearest-neighbour jumps, but let those between $x$- and $y$-type sites have rate $g\Gamma$ in both directions, with $0<g\le1$, while all others keep rate $\Gamma$. Find $D$ in case (i). Does $\langle r^2\rangle=\langle N\rangle a^2/8$ still hold in case (ii)?

\textbf{Answer.} (i) From $(2,1,0)$ the next shortest steps are $(0,\pm2,0)$ in units of $a/4$. They have length $a/2$, and the upper one passes through the octahedral site $(\tfrac12,\tfrac12,0)a$. The pair sums to zero, so successive jumps remain uncorrelated. It adds $2\Gamma_2t\,a^2/4$ to $\langle r^2\rangle$, and
\begin{equation}
D=\frac{a^2}{12}(\Gamma+\Gamma_2).
\end{equation}

(ii) It does not. At the site of part (a) the mean rate of $y$ displacement is $2g\Gamma a/4-2\Gamma a/4$, which is not zero for $g\neq1$. An atom that arrives by a fast bond tends to leave by a fast bond, and so to undo its $y$ displacement.

To find $D_{yy}$, group the jumps into visits to $y$-type sites, since only arrivals and departures there change $y$. On one side of such a site lie two bonds of rate $g\Gamma$, on the other two of rate $\Gamma$. The rates are equal in both directions, so all sites are equally occupied, and arrivals come from the two sides in the ratio $g:1$. Departures have the same ratio and do not depend on the arrival. The atom crosses from one side to the other, moving by $\pm a/2$, with probability $2g/(1+g)^2$; otherwise its net $y$ displacement is zero. Between visits it stands on an $x$- or $z$-type site, which lies on a mirror plane normal to $y$, so later visits have zero mean displacement. Visits are therefore uncorrelated. They occur at rate $\tfrac13\cdot2(1+g)\Gamma$, and
\begin{equation}
2D_{yy}=\frac{2(1+g)\Gamma}{3}\,\frac{a^2}{4}\,\frac{2g}{(1+g)^2}
=\frac{a^2\Gamma g}{3(1+g)} .
\end{equation}
By symmetry $D_{xx}=D_{yy}$. Along $z$ the mean displacement still vanishes at every site, and all jumps with a $z$ component have rate $\Gamma$, so $D_{zz}=a^2\Gamma/12$. The average over the three axes is
\begin{equation}
\bar D=\frac13\left[\frac{g}{3(1+g)}+\frac1{12}\right]a^2\Gamma
=\frac{1+5g}{36(1+g)}a^2\Gamma .
\end{equation}
The uncorrelated formula uses the mean escape rate $\tfrac13[4+2(2+2g)]\Gamma=\tfrac43(2+g)\Gamma$. It gives $\tfrac16\cdot\tfrac18a^2\cdot\tfrac43(2+g)\Gamma=\tfrac1{36}(2+g)a^2\Gamma$. The ratio is
\begin{equation}
\frac{\bar D}{D_{\rm uncorr}}=\frac{1+5g}{(1+g)(2+g)}
=1-\frac{(1-g)^2}{(1+g)(2+g)} .
\end{equation}
It equals 1 at $g=1$, is 0.758 at $g=0.2$, and tends to $\tfrac12$ as $g\to0$, where long-range motion survives along $z$ alone. In this pattern, equal jump lengths do not suffice for (\ref{D}); the zero mean jump is needed as well.

\section*{Part (e): hydrogen in bcc iron}

\textbf{Question.} Estimate $\Gamma$ and $D$ at 300 K and 500 K. Use the rough values $a=0.287$ nm and barrier $E=0.09$ eV, and a sinusoidal energy along the jump path, which is taken to be straight although symmetry does not require it. Assume that motion transverse to the path contributes equally at the site and at the barrier.

\textbf{Answer.} The jump length is $d=a/\sqrt8=0.1015$ nm. With $V(s)=\tfrac E2[1-\cos(2\pi s/d)]$, the curvature at the minimum is $V''(0)=2\pi^2E/d^2$. For a hydrogen atom of mass $m$ the attempt frequency is
\begin{equation}
\nu=\frac1{2\pi}\sqrt{\frac{V''(0)}m}=\frac1d\sqrt{\frac E{2m}}
=2.05\times10^{13}\ {\rm s^{-1}} .
\end{equation}
Harmonic classical rate theory gives $\Gamma=\nu e^{-E/kT}$. At 300 K, $E/kT=0.09/0.02585=3.48$, so $\Gamma=6.29\times10^{11}\ {\rm s^{-1}}$ and
\begin{equation}
D=\frac{(2.87\times10^{-8}\ {\rm cm})^2(6.29\times10^{11}\ {\rm s^{-1}})}{12}
=4.3\times10^{-5}\ {\rm cm^2/s}.
\end{equation}
At 500 K, $E/kT=2.09$, $\Gamma=2.53\times10^{12}\ {\rm s^{-1}}$ and $D=1.7\times10^{-4}\ {\rm cm^2/s}$. The time for a root-mean-square displacement of 1 mm, $(0.1\ {\rm cm})^2/(6D)$, is 39 s at 300 K and 10 s at 500 K.

\section*{Part (f): what the estimate leaves out}

\textbf{Question.} Size some of the neglected effects, each taken alone. Which of them alter the factor $\tfrac1{12}$, and which alter $\Gamma$?

\textbf{Answer.} \emph{Shape of the well.} The classical one-way flux over the barrier is $\sqrt{kT/2\pi m}\;e^{-E/kT}/\int e^{-V/kT}ds$, with the integral over one period. The half period behind the site is assumed to mirror the half in front, although no jump leads that way. A parabolic well makes the integral $\sqrt{2\pi kT/V''(0)}$ and returns $\nu e^{-E/kT}$. Numerical integration over the sinusoid gives the first row of the table.

\emph{Quantum motion.} Let $u=h\nu/kT$, with $h\nu=0.085$ eV. The classical partition function of the well is $1/u$ and the quantum one is $1/(2\sinh\frac u2)$. The rate is inversely proportional to it, so it gains the factor $\sinh(\frac u2)/(\frac u2)$, which is 1.51 at 300 K. The barrier top has the same curvature with opposite sign. A parabolic barrier transmits the fraction $1/(1+e^{-2\pi\varepsilon/h\nu})$ at energy $\varepsilon$ above its top, a standard result used here without proof. Its thermal average, $\int e^{-\varepsilon/kT}(\dots)\,d\varepsilon/kT$, taken numerically from the ground level $\varepsilon=-(E-\tfrac12h\nu)$ upwards, is 1.44 at 300 K. The table gives the product. Since $E$ is close to a single quantum $h\nu$, this is only a rough size, and it covers motion along the path alone. Transverse motion that is stiffer at the barrier than at the site would lower the rate, and softer motion would raise it; the assumption in part (e) leaves out both.

\emph{Second neighbours.} If these jumps were a separate process with the assumed rate $\Gamma_2=\Gamma e^{-0.04\,{\rm eV}/kT}$, part (d) would give the factor $1+e^{-0.04\,{\rm eV}/kT}$. This illustrates the size of such a term and is not a derived rate for iron. The octahedral site on the straight path has a fourfold axis normal to the path, so if the energy is a maximum there along the path, it is also a maximum in the sideways direction normal to that axis. In the plane of these two directions the site is then a hilltop between four tetrahedral sites, not a pass, and the rate theory of part (e) does not supply $\Gamma_2$.

\emph{Memory.} Let a fraction $q=1-e^{-4\Gamma/\nu}$ of jumps, those made within one vibration period of arrival, be directed by the previous jump, at fixed jump rate. If they all return, the mean next jump is $-q\mathbf d$, and
\begin{equation}
\frac{D}{D_0}=1+2\sum_{n\ge1}(-q)^n=\frac{1-q}{1+q},
\end{equation}
where $D_0$ is the value without memory. Suppose instead that they all go forward, shared equally between the two onward jumps with positive projection on the last one. After $(-1,1,0)$ these are $(-1,0,\pm1)$, in units of $a/4$. The mean next jump is $q(-1,0,0)$, whose projection gives $\langle\mathbf d_1\cdot\mathbf d_2\rangle=\tfrac12q|\mathbf d|^2$. The mean of the jump after that is $q$ times the component of $\mathbf d_2$ along the axis of the site it reaches. This component is $+1$ or $-1$ with equal probability, so the correlation ends there and $D/D_0=1+q$.

\begin{center}
\begin{tabular}{lcc}
Factor on $D$ & 300 K & 500 K\\
\hline
Shape of the well & 0.90 & 0.86\\
Quantum motion & 2.2 & 1.3\\
Second neighbours (assumed rate) & 1.2 & 1.4\\
Memory, all backward & 0.79 & 0.44\\
Memory, all forward & 1.12 & 1.39
\end{tabular}
\end{center}

The first two rows change $\Gamma$ and leave (\ref{D}) intact. The others change the relation between $D$ and $\Gamma$. Memory matters more at 500 K because $q$ rises from 0.12 to 0.39: the barrier is then about $2kT$, and separate, independent jumps are a doubtful picture.

\emph{Traps.} Let a fraction $x$ of sites bind hydrogen by $E_b$, lowering the escape rates there by $e^{-E_b/kT}$ and changing nothing else. The sequence of sites is unaltered and visits all sites equally often, but the mean residence time grows, so
\begin{equation}
D_{\rm trap}=\frac{D}{1-x+x\,e^{E_b/kT}} .
\end{equation}
For the rough values $x=10^{-6}$ and $E_b=0.5$ eV the divisor is about 250 at 300 K, giving $1.7\times10^{-7}\ {\rm cm^2/s}$, and 1.1 at 500 K. This assumes that the traps are mostly empty. At 300 K nearly all the hydrogen is trapped, so there must be far fewer hydrogen atoms than traps, of which there are here about 6 per million iron atoms.

\emph{The real material.} Diffusivities measured in pure, well-annealed iron near room temperature are roughly $10^{-4}\ {\rm cm^2/s}$, so the classical estimate is of the right order. Multiplying by the rough quantum factor in the table would bring it closer to that value, but neither the factor nor the inputs are accurate enough for this to confirm the model. Austenitic steels are face-centred cubic, so (\ref{D}) does not apply to them. Ferritic steels are bcc, but contain dislocations, grain boundaries and other defects, which break the assumption of equivalent sites. Of the effects sized here, trapping is the largest at 300 K, and its size depends exponentially on $E_b$. Equation (\ref{D}) describes the lattice between the traps; a permeation time for ferritic steel at room temperature must allow for trapping too, and the divisor above does so only while the traps stay mostly empty.

Numbers in the example were calculated in double precision.
